# Hydrogenic 1s mass-velocity and Darwin terms and their slow Gaussian convergence: a numerical check

```python
# RESULT UNDER TEST (Hartree atomic units, point nucleus of charge Z):
#   1s mass-velocity term  -(alpha^2/8) <p^2 psi|p^2 psi> = -5/8 alpha^2 Z^4
#   1s Darwin term          (alpha^2/8) <laplacian V>     = +1/2 alpha^2 Z^4
# In s-Gaussian sets exp(-zeta r^2) of fixed exponent ratio and largest exponent
# top, the energy error falls as top^(-3/2), but the error of each relativistic
# term falls only as top^(-1/2), until the floor set by the ratio is reached.
# Symbols: alpha = fine-structure constant, p = momentum, psi = 1s orbital.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.integrate import quad

mp.mp.dps = 50
alpha = constants.fine_structure
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]

# ---------- analytic orbital: integrals from their definitions ----------
r, zs, a_s = sp.symbols("r Z alpha", positive=True)
psi = sp.sqrt(zs**3 / sp.pi) * sp.exp(-zs * r)


def laplacian(f):
    return sp.diff(r * f, r, 2) / r


def space_integral(f):
    return sp.simplify(sp.integrate(sp.expand(4 * sp.pi * r**2 * f), (r, 0, sp.oo)))


lap_psi = sp.simplify(laplacian(psi))
p4_true = space_integral(sp.expand(lap_psi**2))
p4_pointwise = space_integral(sp.simplify(psi * laplacian(lap_psi)))
# <laplacian V> by parts: minus integral of grad(psi^2).grad(V), V=-Z/r
lap_v = space_integral(sp.simplify(-sp.diff(psi**2, r) * sp.diff(-zs / r, r)))
assert sp.simplify(p4_true - 5 * zs**4) == 0
assert sp.simplify(lap_v - 4 * zs**4) == 0
assert sp.simplify(lap_v - 4 * sp.pi * zs * psi.subs(r, 0)**2) == 0
delta_part = 8 * sp.pi * zs * psi.subs(r, 0)**2
assert sp.simplify(p4_true - p4_pointwise - delta_part) == 0

# ---------- Dirac energy: radial equations and expansion ----------
Z = 28
c_light = 1 / alpha
gamma = np.sqrt(1 - (alpha * Z)**2)
e_dirac = -c_light**2 * (1 - gamma)
q_small = (gamma - 1) * c_light / Z
for radius in (0.01, 0.04, 0.13):
    big = radius**gamma * np.exp(-Z * radius)
    slope = (gamma / radius - Z) * big
    pot = -Z / radius
    res1 = slope - big / radius - (e_dirac + 2 * c_light**2 - pot) / c_light * q_small * big
    res2 = q_small * (slope + big / radius) + (e_dirac - pot) / c_light * big
    assert abs(res1) < 1e-8 * Z * big and abs(res2) < 1e-8 * Z * big
dirac_series = sp.series((sp.sqrt(1 - a_s**2 * zs**2) - 1) / a_s**2, a_s, 0, 5).removeO()
first_order = a_s**2 / 8 * (lap_v - p4_true)
assert sp.simplify(dirac_series.coeff(a_s, 2) * a_s**2 - first_order) == 0
next_term = float(dirac_series.coeff(a_s, 4).subs(zs, Z)) * alpha**4


# ---------- Gaussian matrix elements ----------
def matrices(exps, pi):
    a, b = exps[:, None], exps[None, :]
    p = a + b
    s = (p / pi)**(-1.5)
    return {"s": s, "p2": 6 * a * b / p * s, "inv_r": 2 / p * pi,
            "p4": 60 * a**2 * b**2 / p**2 * s,
            "grad_r": 8 * a * b / p**2 * pi,
            "p2_inv_r": (3 * a / p - 2 * a**2 / p**2) * 4 * pi}


pair = np.array([0.7, 2.3])
ga, gb = pair
elements = matrices(pair, np.pi)


def lap_factor(g, x):
    return 4 * g**2 * x**2 - 6 * g


integrands = {
    "s": lambda x: 1.0,
    "p2": lambda x: -lap_factor(gb, x),
    "inv_r": lambda x: 1 / x,
    "p4": lambda x: lap_factor(ga, x) * lap_factor(gb, x),
    "grad_r": lambda x: 4 * ga * gb * x,
    "p2_inv_r": lambda x: -lap_factor(ga, x) / x}
for key, func in integrands.items():
    value = quad(lambda x: 4 * np.pi * x**2 * func(x) * np.exp(-(ga + gb) * x**2),
                 0, 12, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    assert abs(value - elements[key][0, 1]) < 1e-8


def averages(exps, coef, charge, pi):
    m = matrices(exps, pi)
    norm = coef.dot(m["s"].dot(coef))
    out = {k: coef.dot(v.dot(coef)) / norm for k, v in m.items()}
    out["energy"] = out["p2"] / 2 - charge * out["inv_r"]
    out["lap_v"] = 4 * pi * charge * coef.sum()**2 / norm
    return out


# ---------- exact Gaussian representation cut at the exponent "top" ----------
top = 2.0**18
low_log, high_log = np.log(2.0**-8), np.log(top)
nodes, weights = np.polynomial.legendre.leggauss(240)
zeta = np.exp(low_log + (high_log - low_log) * (nodes + 1) / 2)
weights = weights * (high_log - low_log) / 2
coef_cut = weights * zeta**-0.5 * np.exp(-1 / (4 * zeta)) / (2 * np.sqrt(np.pi))
assert abs(np.sum(coef_cut * np.exp(-zeta)) - np.exp(-1)) < 1e-9
cut = averages(zeta, coef_cut, 1, np.pi)
x_cut = 1 / np.sqrt(np.pi * top)
cut_darwin = (1 - cut["lap_v"] / 4) / x_cut
cut_mv = (1 - cut["p4"] / 5) / x_cut
cut_energy = (cut["energy"] + 0.5) * top**1.5
law_mv = 7 * np.sqrt(2) / 5
law_energy = (8 - 5 * np.sqrt(2)) / (6 * np.sqrt(np.pi))
# tolerances cover the next order in 1/sqrt(top), about 0.002 times a few
assert abs(cut_darwin / 2 - 1) < 0.02
assert abs(cut_mv / law_mv - 1) < 0.02
assert abs(cut_energy / law_energy - 1) < 0.03


# ---------- variational ground state, 50-digit inverse iteration ----------
def ground_state(log2_step, log2_top, charge):
    count = int(round((log2_top + 6) / log2_step)) + 1
    exps = np.array([charge**2 * mp.mpf(2)**(-6 + log2_step * j)
                     for j in range(count)], dtype=object)
    pi = +mp.pi
    m = matrices(exps, pi)
    shifted = m["p2"] / 2 - charge * m["inv_r"] + mp.mpf("0.51") * charge**2 * m["s"]
    inverse = mp.inverse(mp.matrix(shifted.tolist()))
    inverse = np.array([[inverse[i, j] for j in range(count)]
                        for i in range(count)], dtype=object)
    coef = np.array([mp.mpf(1)] * count, dtype=object)
    for _ in range(18):
        coef = inverse.dot(m["s"].dot(coef))
        coef = coef / mp.sqrt(coef.dot(m["s"].dot(coef)))
    out = averages(exps, coef, charge, pi)
    out["count"] = count
    out["energy_error"] = float(out["energy"] + mp.mpf(charge)**2 / 2)
    # overlap of p^2 psi with the residual (H-E) psi
    out["residual"] = (out["p4"] / 2 - charge * out["p2_inv_r"]
                       - out["energy"] * out["p2"])
    smooth = -2 * out["energy"] * out["p2"] - 2 * charge * out["grad_r"]
    identity_gap = out["lap_v"] - out["p4"] - smooth + 2 * out["residual"]
    assert abs(identity_gap) < mp.mpf(10)**-20 * charge**4
    out["smooth_error"] = float(smooth + charge**4)
    out["darwin_deficit"] = float(4 * charge**4 - out["lap_v"])
    out["sum_error"] = float(out["lap_v"] - out["p4"] + charge**4)
    out["mv"] = -alpha**2 / 8 * float(out["p4"])
    out["darwin"] = alpha**2 / 8 * float(out["lap_v"])
    return out


mv_exact = -alpha**2 / 8 * float(p4_true.subs(zs, Z))
darwin_exact = alpha**2 / 8 * float(lap_v.subs(zs, Z))
sum_exact = mv_exact + darwin_exact
assert abs(e_dirac - (-Z**2 / 2 + sum_exact + next_term)) < 0.1 * abs(next_term)

powers_of_two = list(range(4, 17, 2))
series = [ground_state(0.5, k, Z) for k in powers_of_two]
last, previous = series[-1], series[-2]


def observed_power(new, old):
    return np.log(abs(new / old)) / np.log(4)


power_energy = observed_power(last["energy_error"], previous["energy_error"])
power_mv = observed_power(last["mv"] - mv_exact, previous["mv"] - mv_exact)
power_darwin = observed_power(last["darwin"] - darwin_exact,
                              previous["darwin"] - darwin_exact)
assert abs(power_energy + 1.5) < 0.03, power_energy
assert abs(power_mv + 0.5) < 0.03, power_mv
assert abs(power_darwin + 0.5) < 0.03, power_darwin

# floor left by the coarse ratio 2; over the same range of exponents the
# ratio sqrt(2) has not reached a floor and still follows top^(-3/2)
floor_coarse = ground_state(1, 22, 1)["energy_error"]
floor_dense = ground_state(0.5, 22, 1)["energy_error"]
assert floor_coarse > 10 * floor_dense, (floor_coarse, floor_dense)

# charge scaling: hydrogen in the correspondingly scaled basis
hydrogen = ground_state(0.5, 8, 1)
nickel = series[powers_of_two.index(8)]
assert abs(nickel["mv"] / hydrogen["mv"] / Z**4 - 1) < 1e-10
assert abs(nickel["darwin"] / hydrogen["darwin"] / Z**4 - 1) < 1e-10

# extrapolation with the inverse-square-root law
mv_extrap = 2 * last["mv"] - previous["mv"]
darwin_extrap = 2 * last["darwin"] - previous["darwin"]
assert abs(mv_extrap - mv_exact) < abs(last["mv"] - mv_exact) / 5
assert abs(darwin_extrap - darwin_exact) < abs(last["darwin"] - darwin_exact) / 5

# cancellation in the sum, and its dependence on the density of exponents
cancel = last["sum_error"] / last["darwin_deficit"]
cancel_cut = (cut["lap_v"] - cut["p4"] + 1) / (4 - cut["lap_v"])
assert abs(cancel) < abs(cancel_cut)
assert abs(last["smooth_error"]) < 0.05 * last["darwin_deficit"]
ratio_scan = {}
for step in (1.5, 1, 0.5):
    state = ground_state(step, 12, 1)
    ratio_scan[step] = (state["sum_error"] / state["darwin_deficit"],
                        -2 * float(state["residual"]) / state["darwin_deficit"])
assert abs(ratio_scan[0.5][0]) < abs(ratio_scan[1.5][0]), ratio_scan

# ---------- printed numbers ----------
print(f"alpha = {alpha:.9f} (no unit); Z = {Z}; alpha*Z = {alpha * Z:.5f}")
print(f"<p2 psi|p2 psi>/Z^4 = {p4_true / zs**4}; pointwise = {sp.simplify(p4_pointwise / zs**4)}"
      f"; delta part = {sp.simplify(delta_part / zs**4)}")
print(f"<laplacian V>/Z^4 = {lap_v / zs**4}")
print(f"alpha^2 Z^4 = {alpha**2 * Z**4:.5f} hartree")
print(f"nonrelativistic 1s energy = {-Z**2 / 2:.3f} hartree")
print(f"mass-velocity = {mv_exact:.5f} hartree = {mv_exact * hartree_ev:.2f} eV")
print(f"Darwin = {darwin_exact:.5f} hartree = {darwin_exact * hartree_ev:.2f} eV")
print(f"sum = {sum_exact:.5f} hartree = {sum_exact * hartree_ev:.2f} eV")
print(f"Dirac 1s energy = {e_dirac:.5f} hartree")
print(f"Dirac minus nonrelativistic = {e_dirac + Z**2 / 2:.5f} hartree")
print(f"next term, -alpha^4 Z^6/16 = {next_term:.5f} hartree")
print("Cut representation, top/Z^2 = 2^18, x = Z/sqrt(pi*top):")
print(f" x = {x_cut:.6f}")
print(f" Darwin relative deficit / x = {cut_darwin:.4f}; leading law 2")
print(f" mass-velocity relative deficit / x = {cut_mv:.4f}; leading law {law_mv:.4f}")
print(f" energy error*top^1.5/Z^5 = {cut_energy:.5f}; leading law {law_energy:.5f}")
print(f" sum error / Darwin deficit = {cancel_cut:.4f}")
print("Ni27+ even-tempered sets, ratio sqrt(2), lowest exponent Z^2/64:")
print(f" lowest exponent = {Z**2 / 64:.3f} bohr^-2")
for k, item in zip(powers_of_two, series):
    print(f" n={item['count']:2d} top/Z^2=2^{k:<2d} top={Z**2 * 2**k:9d} bohr^-2"
          f" energy error={item['energy_error']:.3e} hartree")
print("Same sets: terms in hartree, then relative deficits in percent")
for item in series:
    total = item["mv"] + item["darwin"]
    deficits = [100 * (1 - v / e) for v, e in
                ((item["mv"], mv_exact), (item["darwin"], darwin_exact), (total, sum_exact))]
    print(f" n={item['count']:2d} MV={item['mv']:.5f} D={item['darwin']:.5f} sum={total:.5f}"
          f" | {deficits[0]:.3f} {deficits[1]:.3f} {deficits[2]:.3f} %")
print(f"observed power of top, last two sets: energy {power_energy:.4f}")
print(f" mass-velocity {power_mv:.4f}, Darwin {power_darwin:.4f}")
print("Two exponent ratios, Z = 1, top = 2^22 bohr^-2, energy error:")
print(f" ratio 2: {floor_coarse:.3e} hartree; ratio sqrt(2): {floor_dense:.3e} hartree")
print(f"extrapolated mass-velocity = {mv_extrap:.5f} hartree,"
      f" error {mv_extrap - mv_exact:.2e} hartree")
print(f"extrapolated Darwin = {darwin_extrap:.5f} hartree,"
      f" error {darwin_extrap - darwin_exact:.2e} hartree")
print(f"largest set: sum error / Darwin deficit = {cancel:.4f}")
print("Exponent ratio scan at top/Z^2 = 2^12 (fractions of Darwin deficit):")
for step, (total_part, residual_part) in ratio_scan.items():
    print(f" ratio {2**step:.4f}: sum error {total_part:.4f}, part from -2R {residual_part:.4f}")
print("no test failed")
```

Running it gives:

```
alpha = 0.007297353 (no unit); Z = 28; alpha*Z = 0.20433
<p2 psi|p2 psi>/Z^4 = 5; pointwise = -3; delta part = 8
<laplacian V>/Z^4 = 4
alpha^2 Z^4 = 32.73126 hartree
nonrelativistic 1s energy = -392.000 hartree
mass-velocity = -20.45704 hartree = -556.66 eV
Darwin = 16.36563 hartree = 445.33 eV
sum = -4.09141 hartree = -111.33 eV
Dirac 1s energy = -396.17911 hartree
Dirac minus nonrelativistic = -4.17911 hartree
next term, -alpha^4 Z^6/16 = -0.08541 hartree
Cut representation, top/Z^2 = 2^18, x = Z/sqrt(pi*top):
 x = 0.001102
 Darwin relative deficit / x = 1.9989; leading law 2
 mass-velocity relative deficit / x = 1.9799; leading law 1.9799
 energy error*top^1.5/Z^5 = 0.08722; leading law 0.08735
 sum error / Darwin deficit = 0.2381
Ni27+ even-tempered sets, ratio sqrt(2), lowest exponent Z^2/64:
 lowest exponent = 12.250 bohr^-2
 n=21 top/Z^2=2^4  top=    12544 bohr^-2 energy error=1.177e-01 hartree
 n=25 top/Z^2=2^6  top=    50176 bohr^-2 energy error=1.510e-02 hartree
 n=29 top/Z^2=2^8  top=   200704 bohr^-2 energy error=1.910e-03 hartree
 n=33 top/Z^2=2^10 top=   802816 bohr^-2 energy error=2.401e-04 hartree
 n=37 top/Z^2=2^12 top=  3211264 bohr^-2 energy error=3.010e-05 hartree
 n=41 top/Z^2=2^14 top= 12845056 bohr^-2 energy error=3.768e-06 hartree
 n=45 top/Z^2=2^16 top= 51380224 bohr^-2 energy error=4.713e-07 hartree
Same sets: terms in hartree, then relative deficits in percent
 n=21 MV=-18.43524 D=14.48104 sum=-3.95420 | 9.883 11.516 3.354 %
 n=25 MV=-19.46964 D=15.42209 sum=-4.04755 | 4.827 5.765 1.072 %
 n=29 MV=-19.96911 D=15.89346 sum=-4.07565 | 2.385 2.885 0.385 %
 n=33 MV=-20.21445 D=16.12940 sum=-4.08504 | 1.186 1.443 0.156 %
 n=37 MV=-20.33607 D=16.24747 sum=-4.08860 | 0.591 0.722 0.069 %
 n=41 MV=-20.39663 D=16.30654 sum=-4.09010 | 0.295 0.361 0.032 %
 n=45 MV=-20.42686 D=16.33608 sum=-4.09077 | 0.148 0.181 0.015 %
observed power of top, last two sets: energy -1.4995
 mass-velocity -0.5005, Darwin -0.4999
Two exponent ratios, Z = 1, top = 2^22 bohr^-2, energy error:
 ratio 2: 2.093e-09 hartree; ratio sqrt(2): 1.175e-12 hartree
extrapolated mass-velocity = -20.45708 hartree, error -3.87e-05 hartree
extrapolated Darwin = 16.36563 hartree, error -6.90e-06 hartree
largest set: sum error / Darwin deficit = 0.0214
Exponent ratio scan at top/Z^2 = 2^12 (fractions of Darwin deficit):
 ratio 2.8284: sum error 0.0542, part from -2R 0.0513
 ratio 2.0000: sum error 0.0427, part from -2R 0.0388
 ratio 1.4142: sum error 0.0238, part from -2R 0.0206
no test failed
```
